# Friedel's d-Band Bond Energy and the Stronger Binding of 5d Metals: verification in Python

```python
"""Friedel d-band bond energy E_d = W N (10-N)/20 and its 4d/5d comparison.
W: d-band width, N: number of d electrons, S: radius of the atomic cell.
Band edges come from self-consistent neutral spheres (local density
approximation), with R'(S)=0 at the d bottom and R(S)=0 at the d top.
The d centre is the level with S R'(S)/R(S) = -3, not the midpoint of the edges.
Scalar relativity: zeroth-order regular approximation, kinetic factor
K = 1/(1 - V/(2 c^2)). Hartree atomic units inside, eV in the output.
"""
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn

EV = physical_constants["Hartree energy in eV"][0]
C_LIGHT = 1.0 / fine_structure


def friedel(width, n_d):
    return width * n_d * (10.0 - n_d) / 20.0


# ---------- Friedel energy from the definition ----------
for width, filling in [(7.0, 2.3), (10.0, 5.0), (4.0, 8.6)]:
    def count_error(e):
        return quad(lambda t: 10 / width, -width / 2, e)[0] - filling
    fermi = brentq(count_error, -width / 2, width / 2)
    energy = -quad(lambda e: e * 10 / width, -width / 2, fermi)[0]
    assert abs(energy - friedel(width, filling)) < 1e-9
    step = 1e-4
    slope = (friedel(width, filling + step)
             - friedel(width, filling - step)) / (2 * step)
    assert abs(slope + fermi) < 1e-7


# ---------- Real five-orbital fcc band against the parabola ----------
def fcc_d_levels(couplings, n_k=12):
    unit = np.eye(3)

    def pair(a, b):
        return (np.outer(a, b) + np.outer(b, a)) / np.sqrt(2)
    x, y, z = unit
    orbitals = np.array([
        pair(x, y), pair(y, z), pair(z, x),
        (np.outer(x, x) - np.outer(y, y)) / np.sqrt(2),
        (2 * np.outer(z, z) - np.outer(x, x) - np.outer(y, y)) / np.sqrt(6)])
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    k = (np.arange(n_k) + 0.5) / n_k
    k_points = np.array(np.meshgrid(k, k, k)).reshape(3, -1).T
    ham = np.zeros((len(k_points), 5, 5))
    neighbours = [np.array(v, float) for v in np.ndindex(3, 3, 3)]
    neighbours = [v - 1 for v in neighbours if np.sum((v - 1) ** 2) == 2]
    assert len(neighbours) == 12
    for vec in neighbours:
        n = vec / np.linalg.norm(vec)
        helper = unit[np.argmin(abs(n))]
        e1 = np.cross(n, helper)
        e1 /= np.linalg.norm(e1)
        e2 = np.cross(n, e1)
        shapes = [
            (np.sqrt(1.5) * (np.outer(n, n) - unit / 3), couplings[0]),
            (pair(n, e1), couplings[1]), (pair(n, e2), couplings[1]),
            (pair(e1, e2), couplings[2]),
            ((np.outer(e1, e1) - np.outer(e2, e2)) / np.sqrt(2),
             couplings[2])]
        hop = np.zeros((5, 5))
        for shape, strength in shapes:
            t = np.einsum("aij,ij->a", orbitals, shape)
            hop += strength * np.outer(t, t)
        cells = np.linalg.solve(primitive.T, vec)
        phase = np.cos(2 * np.pi * k_points @ cells)
        ham += phase[:, None, None] * hop
    return np.sort(np.linalg.eigvalsh(ham).ravel())


sigma, pi_, delta = -6.0, 4.0, -1.0
levels = fcc_d_levels((sigma, pi_, delta))
moment = np.mean(levels ** 2)
moment_formula = 12 * (sigma**2 + 2 * pi_**2 + 2 * delta**2) / 5
assert abs(np.mean(levels)) < 1e-9
assert abs(moment / moment_formula - 1) < 1e-9
width_tb = np.sqrt(12 * moment)
filling_tb = 10 * np.arange(1, len(levels) + 1) / len(levels)
energy_tb = -10 * np.cumsum(levels) / len(levels)
deviation_tb = np.max(abs(energy_tb - friedel(width_tb, filling_tb)))
deviation_tb /= 1.25 * width_tb
assert deviation_tb < 0.20  # shape of a real band is not rectangular

# ---------- Repulsion leaves a fraction of the bond energy ----------
p_rep, q_bond, a_rep, b_bond = 3.0, 1.5, 40.0, 10.0


def pair_energy(dist):
    return a_rep * np.exp(-p_rep * dist) - b_bond * np.exp(-q_bond * dist)


best = minimize_scalar(pair_energy, bounds=(0.1, 6), method="bounded",
                       options={"xatol": 1e-10})
fraction = -best.fun / (b_bond * np.exp(-q_bond * best.x))
assert abs(fraction - (1 - q_bond / p_rep)) < 1e-5


# ---------- Neumann-Dirichlet bracketing in an asymmetric 1D cell ----------
def bracket_test():
    x, weight = leggauss(160)
    x, weight = (x + 1) / 2, weight / 2
    pot = 20 * np.cos(2 * np.pi * x) + 10 * np.sin(4 * np.pi * x)

    def solve(phi, dphi):
        h = 0.5 * (dphi.conj() * weight) @ dphi.T
        h += (phi.conj() * weight * pot) @ phi.T
        overlap = (phi.conj() * weight) @ phi.T
        return eigh(h, overlap, eigvals_only=True)[:4]
    n = np.arange(1, 41)[:, None] * np.pi
    dirichlet = solve(np.sin(n * x), n * np.cos(n * x))
    m = np.arange(0, 41)[:, None] * np.pi
    neumann = solve(np.cos(m * x), -m * np.sin(m * x))
    bands = []
    for k in np.linspace(0, np.pi, 9):
        q = k + 2 * np.pi * np.arange(-20, 21)[:, None]
        wave = np.exp(1j * q * x)
        bands.append(solve(wave, 1j * q * wave))
    bands = np.array(bands)
    assert np.all(bands >= neumann - 1e-5)
    assert np.all(bands <= dirichlet + 1e-5)
    return neumann[0], bands[:, 0].min(), bands[:, 0].max(), dirichlet[0]


bracket = bracket_test()


# ---------- Radial solver: spectral elements on 0 < r <= S ----------
@lru_cache(maxsize=None)
def mesh(radius, p=12):
    edges = np.array([0, 0.004, 0.015, 0.05, 0.15, 0.4, 1.0, radius])
    poly = Legendre.basis(p)
    inner = np.sort(poly.deriv().roots().real)
    x = np.concatenate([[-1.0], inner, [1.0]])
    value = poly(x)
    w_ref = 2 / (p * (p + 1) * value**2)
    diff = value[:, None] / value / (x[:, None] - x + np.eye(p + 1))
    np.fill_diagonal(diff, 0)
    diff[0, 0], diff[-1, -1] = -p * (p + 1) / 4, p * (p + 1) / 4
    integ = np.linalg.inv(diff[1:, 1:])
    n_el = len(edges) - 1
    size = n_el * p + 1
    r = np.zeros(size)
    grad = np.zeros((n_el * (p + 1), size))
    w_quad = np.zeros(n_el * (p + 1))
    idx = np.zeros(n_el * (p + 1), int)
    cumul = np.zeros((size, size))
    for e in range(n_el):
        jac, s = (edges[e + 1] - edges[e]) / 2, e * p
        rows = slice(e * (p + 1), (e + 1) * (p + 1))
        r[s:s + p + 1] = edges[e] + jac * (x + 1)
        grad[rows, s:s + p + 1] = diff / jac
        w_quad[rows] = jac * w_ref
        idx[rows] = np.arange(s, s + p + 1)
        cumul[s + 1:s + p + 1, s + 1:s + p + 1] = jac * integ
        cumul[s + p + 1:, s + 1:s + p + 1] = jac * integ[-1]
    # u = r R vanishes at the origin, so that node is removed
    r, grad, w_quad = r[1:], grad[1:, 1:].copy(), w_quad[1:]
    idx, cumul = idx[1:] - 1, cumul[1:, 1:]
    grad[np.arange(len(idx)), idx] -= 1 / r[idx]
    w = np.bincount(idx, w_quad)
    return SimpleNamespace(r=r, w=w, grad=grad, wq=w_quad, idx=idx,
                           cumul=cumul, radius=radius)


def radial_levels(g, pot, l, relativistic, edge, last, vectors=False):
    """Lowest levels; edge is 'slope0', 'value0' or 'centre'."""
    kin = np.ones_like(pot)
    if relativistic:
        kin = 1 / (1 - pot / (2 * C_LIGHT**2))
    h = (g.grad.T * (g.wq * kin[g.idx] / 2)) @ g.grad
    root_w = np.sqrt(g.w)
    h /= root_w[:, None] * root_w
    h[np.diag_indices_from(h)] += kin * l * (l + 1) / (2 * g.r**2) + pot
    if edge == "centre":
        h[-1, -1] += kin[-1] * (l + 1) / (2 * g.radius * g.w[-1])
    if edge == "value0":
        h = h[:-1, :-1]
    out = eigh(h, eigvals_only=not vectors, subset_by_index=[0, last])
    if not vectors:
        return out
    return out[0], out[1]**2 / g.w[:, None]


# free particle: top from a zero of j_2, bottom from a zero of its slope
S = 3.0
grid = mesh(S)
zero_value = brentq(lambda t: spherical_jn(2, t), 5, 6.5)
zero_slope = brentq(lambda t: spherical_jn(2, t, True), 3, 4)
flat = np.zeros_like(grid.r)
for edge, root in [("value0", zero_value), ("slope0", zero_slope)]:
    found = radial_levels(grid, flat, 2, False, edge, 0)[0]
    assert abs(found / (root**2 / (2 * S**2)) - 1) < 1e-5
# one-electron ion: Dirac 1s energy mapped to the regular approximation
z_test = 78
dirac = C_LIGHT**2 * (np.sqrt(1 - (z_test / C_LIGHT)**2) - 1)
mapped = dirac / (1 + dirac / (2 * C_LIGHT**2))
ion_rel = radial_levels(grid, -z_test / grid.r, 0, True, "slope0", 0)[0]
ion_nr = radial_levels(grid, -z_test / grid.r, 0, False, "slope0", 0)[0]
assert abs(ion_rel / mapped - 1) < 2e-3  # weak singularity at the nucleus
assert abs(ion_nr / (-z_test**2 / 2) - 1) < 1e-5


# ---------- Self-consistent neutral cell ----------
def d_edges(g, pot, relativistic, n_core_d):
    low = radial_levels(g, pot, 2, relativistic, "slope0", n_core_d)[-1]
    high = radial_levels(g, pot, 2, relativistic, "value0", n_core_d)[-1]
    return low, high


def solve_cell(z, radius, relativistic, start=None, frozen_d=None):
    g = mesh(radius)
    r = g.r
    heavy = z > 70
    core = (5, 4, 2, 1) if heavy else (4, 3, 1, 0)  # closed s, p, d, f shells
    n_val = z - (68 if heavy else 36)
    volume = 4 * np.pi * radius**3 / 3
    if start is None:
        t = r * z**(1 / 3) / 0.8853
        screen = z * (1 - 1 / (1 + 0.53625 * t)**2)
    else:
        screen = start.copy()
    past_x, past_f = [], []
    for iteration in range(200):
        pot = (screen - z) / r
        low, high = d_edges(g, pot, relativistic, core[2])
        es, us = radial_levels(g, pot, 0, relativistic, "slope0",
                               core[0], True)
        ed, ud = radial_levels(g, pot, 2, relativistic, "centre",
                               core[2], True)

        def d_count(e):
            return 10 * np.clip((e - low) / (high - low), 0, 1)

        def s_count(e):
            k2 = 2 * max(e - es[-1], 0)
            return volume * k2**1.5 / (3 * np.pi**2)
        fermi = brentq(lambda e: d_count(e) + s_count(e) - n_val,
                       min(low, es[-1]) - 1, max(high, es[-1]) + 5)
        n_d = d_count(fermi) if frozen_d is None else frozen_d
        charge = 2 * us[:, :-1].sum(1) + (n_val - n_d) * us[:, -1]
        charge += 10 * ud[:, :-1].sum(1) + n_d * ud[:, -1]
        for l in (1, 3):
            if core[l]:
                _, ul = radial_levels(g, pot, l, relativistic, "centre",
                                      core[l] - 1, True)
                charge += 2 * (2 * l + 1) * ul.sum(1)
        enclosed = g.cumul @ charge
        outer = g.cumul @ (charge / r)
        rho = charge / (4 * np.pi * r**2)
        r_s = (3 / (4 * np.pi * rho))**(1 / 3)
        v_xc = -(3 * rho / np.pi)**(1 / 3)
        v_xc -= 0.0225 * np.log(1 + 21 / r_s)
        residual = enclosed + r * (outer[-1] - outer + v_xc) - screen
        if np.max(abs(residual)) < 1e-4:
            assert abs(enclosed[-1] - z) < 1e-3
            return SimpleNamespace(
                pot=pot, screen=screen, low=low, high=high,
                width=(high - low) * EV, n_d=float(n_d),
                s_pos=(es[-1] - ed[-1]) * EV, core_d=core[2],
                energy=friedel((high - low) * EV, float(n_d)))
        past_x.append(screen)
        past_f.append(residual)
        past_x, past_f = past_x[-6:], past_f[-6:]
        update = screen + 0.3 * residual
        if iteration >= 6:
            dx = np.diff(np.array(past_x), axis=0).T
            df = np.diff(np.array(past_f), axis=0).T
            root_w = np.sqrt(g.w)
            coef = np.linalg.lstsq(df * root_w[:, None], residual * root_w,
                                   rcond=1e-6)[0]
            update = update - (dx + 0.3 * df) @ coef
        screen = update
    raise AssertionError("cell did not converge")


pairs = [(("Nb", 41), ("Ta", 73)), (("Mo", 42), ("W", 74)),
         (("Pd", 46), ("Pt", 78))]
cells = {}
for couple in pairs:
    for name, z in couple:
        cells[name, "nr"] = solve_cell(z, S, False)
        cells[name, "rel"] = solve_cell(z, S, True,
                                        cells[name, "nr"].screen)


def split_change(old, new):
    """Width part and d-count part of the change of Friedel energy."""
    f_old = old.n_d * (10 - old.n_d) / 20
    f_new = new.n_d * (10 - new.n_d) / 20
    width_part = (new.width - old.width) * (f_old + f_new) / 2
    mean_n = (old.n_d + new.n_d) / 2
    count_part = ((old.width + new.width) / 2 * (new.n_d - old.n_d)
                  * (5 - mean_n) / 10)
    assert abs(width_part + count_part - new.energy + old.energy) < 1e-8
    return width_part, count_part


for (name4, _), (name5, _) in pairs:
    four, five = cells[name4, "rel"], cells[name5, "rel"]
    assert five.width > four.width
    assert five.energy > four.energy
    assert five.n_d < cells[name5, "nr"].n_d
    assert five.s_pos < cells[name5, "nr"].s_pos

# ---------- Tungsten: causes of the relativistic width change ----------
w_nr, w_rel = cells["W", "nr"], cells["W", "rel"]
direct = d_edges(grid, w_nr.pot, True, w_nr.core_d)
assert direct[0] < w_nr.low and direct[1] < w_nr.high
direct_width = (direct[1] - direct[0]) * EV
w_frozen = solve_cell(74, S, True, w_rel.screen, frozen_d=w_nr.n_d)
assert w_frozen.width > w_nr.width
S_SMALL = 2.9
w_small = solve_cell(74, S_SMALL, True, w_rel.screen)
exponent = np.log(w_small.width / w_rel.width) / np.log(S_SMALL / S)
assert exponent < 0


# independent outward integration at the two tungsten band edges
def boundary_values(cell, energy):
    r_pot = CubicSpline(np.log(grid.r), grid.r * cell.pot)

    def rhs(t, y):
        r = np.exp(t)
        v = r_pot(t) / r
        kin = 1 / (1 - v / (2 * C_LIGHT**2))
        return [y[1] / (r * kin),
                r * (6 * kin + 2 * r**2 * (v - energy)) * y[0]]
    r0 = 1e-3
    v0 = r_pot(np.log(r0)) / r0
    kin0 = 1 / (1 - v0 / (2 * C_LIGHT**2))
    sol = solve_ivp(rhs, (np.log(r0), np.log(S)), [1.0, 2 * r0 * kin0],
                    method="DOP853", rtol=1e-8, atol=1e-10)
    kin_s = 1 / (1 - cell.pot[-1] / (2 * C_LIGHT**2))
    return sol.y[0, -1], sol.y[1, -1] / (S * kin_s)


value, slope = boundary_values(w_rel, w_rel.low)
assert abs(slope / value) < 0.01
value, slope = boundary_values(w_rel, w_rel.high)
assert abs(value / slope) < 0.01

# ---------- Output ----------
print(f"common cell radius S = {S:.1f} bohr")
print(f"Friedel energy, W=10 eV, N=5: {friedel(10, 5):.2f} eV")
print(f"fcc band: second moment = {moment:.1f} (coupling unit squared)")
print(f"fcc band: equivalent width = {width_tb:.2f} coupling units")
print(f"fcc band: span on k mesh = {levels[-1]-levels[0]:.2f} coupling units")
print(f"fcc band: largest parabola error = {100*deviation_tb:.1f} "
      "% of maximum")
print(f"repulsion example p={p_rep}, q={q_bond} (inverse length units)")
print(f"fraction of bond energy left = {fraction:.3f}")
print("1D cell, hartree: Neumann, band bottom, band top, Dirichlet")
print("  " + "  ".join(f"{e:.4f}" for e in bracket))
print(f"1s of Z=78 ion, solver / mapped Dirac = {ion_rel/mapped:.5f}")
print("nr = nonrelativistic, rel = scalar relativistic")
print("metal      W/eV  s bottom - d centre/eV  N_d    E_d/eV")
for couple in pairs:
    for name, _ in couple:
        for kind in ("nr", "rel"):
            c = cells[name, kind]
            print(f"{name:2s} {kind:3s}   {c.width:6.2f}  {c.s_pos:8.2f}"
                  f"              {c.n_d:6.3f}  {c.energy:6.2f}")
print("change of E_d in eV: width part, d-count part, total")
for (name4, _), (name5, _) in pairs:
    for kind in ("nr", "rel"):
        a, b = split_change(cells[name4, kind], cells[name5, kind])
        print(f"{name4} to {name5}, {kind}: {a:.2f}, {b:.2f}, {a+b:.2f}")
for _, (name5, _) in pairs:
    a, b = split_change(cells[name5, "nr"], cells[name5, "rel"])
    print(f"{name5}, nr to rel: {a:.2f}, {b:.2f}, {a+b:.2f}")
print("width ratios 5d/4d: nr, rel")
for (name4, _), (name5, _) in pairs:
    ratios = [cells[name5, k].width / cells[name4, k].width
              for k in ("nr", "rel")]
    print(f"{name5}/{name4}: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"W metal, nr width = {w_nr.width:.3f} eV")
print(f"W metal, direct effect only, width = {direct_width:.3f} eV")
print(f"W metal, rel at nr d count, width = {w_frozen.width:.3f} eV")
print(f"W metal, rel with transfer, width = {w_rel.width:.3f} eV")
print(f"W metal, rel width at S={S_SMALL} bohr = {w_small.width:.3f} eV")
print(f"W metal, d ln(width)/d ln(S) = {exponent:.2f}")
print("all tests passed")
```

Running it gives:

```
common cell radius S = 3.0 bohr
Friedel energy, W=10 eV, N=5: 12.50 eV
fcc band: second moment = 168.0 (coupling unit squared)
fcc band: equivalent width = 44.90 coupling units
fcc band: span on k mesh = 51.63 coupling units
fcc band: largest parabola error = 5.2 % of maximum
repulsion example p=3.0, q=1.5 (inverse length units)
fraction of bond energy left = 0.500
1D cell, hartree: Neumann, band bottom, band top, Dirichlet
  -8.4821  -8.4812  -7.9493  -7.9465
1s of Z=78 ion, solver / mapped Dirac = 0.99996
nr = nonrelativistic, rel = scalar relativistic
metal      W/eV  s bottom - d centre/eV  N_d    E_d/eV
Nb nr     10.50     -7.54               3.891   12.47
Nb rel    10.66     -8.45               3.693   12.42
Ta nr     11.63     -7.88               3.814   13.72
Ta rel    11.84    -10.86               3.147   12.77
Mo nr      8.89     -7.10               4.754   11.09
Mo rel     9.02     -7.96               4.553   11.19
W  nr     10.26     -7.35               4.676   12.77
W  rel    10.43    -10.19               3.997   12.52
Pd nr      4.49     -4.33               8.937    2.13
Pd rel     4.53     -5.09               8.743    2.49
Pt nr      5.91     -4.36               8.786    3.15
Pt rel     5.95     -6.92               8.111    4.56
change of E_d in eV: width part, d-count part, total
Nb to Ta, nr: 1.34, -0.10, 1.24
Nb to Ta, rel: 1.33, -0.97, 0.35
Mo to W, nr: 1.70, -0.02, 1.68
Mo to W, rel: 1.72, -0.39, 1.33
Pd to Pt, nr: 0.72, 0.30, 1.02
Pd to Pt, rel: 0.93, 1.14, 2.06
Ta, nr to rel: 0.25, -1.19, -0.94
W, nr to rel: 0.21, -0.47, -0.25
Pt, nr to rel: 0.02, 1.38, 1.40
width ratios 5d/4d: nr, rel
Ta/Nb: 1.108, 1.111
W/Mo: 1.153, 1.156
Pt/Pd: 1.318, 1.312
W metal, nr width = 10.257 eV
W metal, direct effect only, width = 9.407 eV
W metal, rel at nr d count, width = 10.859 eV
W metal, rel with transfer, width = 10.432 eV
W metal, rel width at S=2.9 bohr = 11.955 eV
W metal, d ln(width)/d ln(S) = -4.02
all tests passed
```
